# Why Moving a Gate-Stack Dipole Keeps Threshold but Changes Tunnelling

**Q.** I have an n-channel transistor with a thin SiO2 layer under HfO2. A dipole layer in the HfO2 shifts the threshold voltage. Does it matter how far the layer is from the channel?

**A.** Take $x=0$ at the channel and $x=t$ at the gate. Model the layer as two fixed, laterally uniform charge sheets: $-\sigma$ at $z_1$ and $+\sigma$ at $z_2=z_1+d$, so that $+\sigma$ is on the gate side. A negative $\sigma$ describes the opposite polarity.

Let $\phi(x)$ be the electrostatic potential and $\varepsilon(x)$ the permittivity. Gauss's law for charge density $\rho$ is

$$\frac{d}{dx}\left(\varepsilon\frac{d\phi}{dx}\right)=-\rho .$$

The channel carries a negative charge per area, of magnitude $D_0$, including any depletion charge. Just inside the insulator, therefore, $\varepsilon\,d\phi/dx=D_0$. Crossing the sheet $-\sigma$ raises this quantity to $D_0+\sigma$, and crossing $+\sigma$ returns it to $D_0$. Dividing by $\varepsilon$ and integrating gives

$$\phi(t)-\phi(0)=D_0\int_0^t\frac{dx}{\varepsilon}+\sigma\int_{z_1}^{z_2}\frac{dx}{\varepsilon}
=\frac{D_0}{C}+\Delta .$$

Here $C$ is the insulator capacitance per area, and $\Delta$ is the potential step of the dipole, counted positive toward the gate. With $V_{FB}$ the flat-band voltage without the dipole and $\psi_s$ the band bending in the silicon,

$$V_G=V_{FB}+\psi_s+\frac{D_0}{C}+\Delta .$$

At threshold, $\psi_s$ and $D_0$ have values fixed by the silicon. The dipole therefore shifts the threshold by $\delta V_T=\Delta$. Within one dielectric $\Delta=\sigma d/\varepsilon$, which does not contain $z_1$.

**Q.** So any neutral layer may go anywhere in the stack?

**A.** No. What must be preserved is $\Delta$, and neutrality alone does not ensure that. Take a layer with $d=0.4$ nm and $\sigma=-13.28\ \mu\mathrm{C/cm^2}$. In HfO2, with relative permittivity 20, it gives $\Delta=-0.300$ V. The same sheets at the same separation in SiO2, with relative permittivity 3.9, give

$$-0.300\ \mathrm{V}\times\frac{20}{3.9}=-1.54\ \mathrm{V}.$$

If the layer carries its own dielectric with it, $\Delta$ is preserved. So is $C$, because the order of the slabs does not change the sum of their $d/\varepsilon$.

**Q.** What if the two sheets do not quite cancel?

**A.** Then position matters. A single sheet $s$ at $z$ lowers $\varepsilon\,d\phi/dx$ by $s$ everywhere between $z$ and the gate, so it shifts the threshold by

$$\delta V_T=-s\int_z^t\frac{dx}{\varepsilon}.$$

Moving it a distance $L$ toward the channel in one dielectric lengthens the integral by $L/\varepsilon$ and changes the threshold by $-sL/\varepsilon$. Suppose the gate-side sheet above is 1% too strong, so that $s=-0.133\ \mu\mathrm{C/cm^2}$. Moving the layer by $L=2.5$ nm toward the channel then raises the threshold by 19 mV.

**Q.** Suppose the layer is neutral and stays in the HfO2. If the threshold is the same, why should the gate leakage differ?

**A.** The threshold depends on the potential difference between the two ends. A tunnelling electron responds to the barrier at every point between them.

Compare two positions at the same gate voltage. Since $\Delta$ is the same, the equation for $V_G$ has the same solution for $\psi_s$ and $D_0$. The electron's barrier, measured from the silicon conduction-band edge at the surface, is

$$U(x)=U_{\rm off}(x)-q[\phi(x)-\phi(0)],$$

where $q>0$ is the elementary charge and $U_{\rm off}$ is the band offset of each insulator.

Let $r(y)$ rise linearly from 0 to 1 as $y$ goes from 0 to $d$, and be constant outside that interval. A layer starting at $a$ contributes $\Delta\,r(x-a)$ to the potential. Moving it from $a+L$ to $a$, toward the channel, changes the barrier by

$$\delta U(x)=-q\Delta\,[r(x-a)-r(x-a-L)] .$$

This is zero on the channel side of both positions, because both ramps are 0 there. It is zero on the gate side of both, because both ramps are 1. Between the two layers it is the full $-q\Delta$.

The area of the change follows by writing the bracket as $\int_0^L r'(x-a-y)\,dy$ and integrating over $x$ first. Since $\int r'\,dx=1$,

$$\int\delta U\,dx=-q\Delta L .$$

The area does not depend on the thickness of the layer. For negative $\Delta$, moving the layer toward the channel raises the barrier over the distance moved.

**Q.** How does that turn into a change of transmission?

**A.** Let $E$ be the electron energy and $m$ its effective mass in the film. Where $U>E$, the wave function obeys

$$\psi''=\kappa^2\psi,\qquad \kappa=\frac{\sqrt{2m(U-E)}}{\hbar}.$$

Put $\psi=e^{-S}$. Then $\psi''=(S'^2-S'')\psi$, so $S'^2-S''=\kappa^2$. If the barrier varies slowly over a length $1/\kappa$, $S''$ can be dropped and $S'=\kappa$ for the decaying wave. The transmission $P$ goes as $|\psi|^2$, hence

$$\ln P\simeq-2\int_0^t\kappa\,dx ,$$

apart from prefactors. At leading order these depend on the barrier at the ends of the stack and at the SiO2/HfO2 interface. The move leaves those values unchanged, so the prefactors cancel in a ratio.

Let $c$ and $g$ label the channel-side and gate-side positions, and let $u=U-E$. Then

$$\ln\frac{P_g}{P_c}\simeq2\int(\kappa_c-\kappa_g)\,dx
=\frac{2\sqrt{2m}}{\hbar}\int\frac{u_c-u_g}{\sqrt{u_c}+\sqrt{u_g}}\,dx ,$$

where I used $\sqrt{u_c}-\sqrt{u_g}=(u_c-u_g)/(\sqrt{u_c}+\sqrt{u_g})$. The numerator is $\delta U$. If $u$ does not vary greatly, the denominator is about $2\sqrt{\bar U}$, with $\bar U$ the mean of $u$ over the film and over both positions. With the area found above,

$$\ln\frac{P_g}{P_c}\simeq-\frac{\sqrt{2m}\,q\Delta L}{\hbar\sqrt{\bar U}} .$$

The threshold shift is linear in $\Delta$ and free of position, whereas the ratio of the two transmissions is roughly exponential in the product $\Delta L$; only roughly, because $\bar U$ also depends on $\Delta$.

**Q.** Can you put numbers to my stack?

**A.** Take 0.8 nm of SiO2 and 3.0 nm of HfO2, with band offsets of 3.1 and 1.5 eV and masses of $0.5\,m_e$ and $0.17\,m_e$. Let the channel hold $10^{13}$ charges per cm², so $D_0=1.60\ \mu\mathrm{C/cm^2}$, and let $E=0.15$ eV.

The field is 4.64 MV/cm in the SiO2 and 0.90 MV/cm in the HfO2 outside the dipole. Without the dipole the stack drops 0.64 V. The layer with $\Delta=-0.300$ V starts either at the SiO2/HfO2 interface or 2.5 nm closer to the gate.

At $x=2.255$ nm, between the two positions, the barrier above $E$ is 1.147 eV for the channel-side layer and 0.847 eV for the gate-side layer. The difference is the expected 0.300 eV. The barrier area differs by $0.300\times2.5=0.750$ eV nm, and $\bar U=0.998$ eV. For this mass $\sqrt{2m}/\hbar=2.112\ \mathrm{nm^{-1}\,eV^{-1/2}}$, so

$$\ln\frac{P_g}{P_c}\simeq\frac{2.112\times0.750}{\sqrt{0.998}}=1.59,
\qquad \frac{P_g}{P_c}\simeq4.9 .$$

Inside the dipole the barrier changes over 0.4 nm, which is comparable with $1/\kappa$, so the slow-barrier argument is not secure there. I therefore also solved the effective-mass Schrödinger equation numerically. The wave function and its derivative divided by the mass were carried through cells 0.01 nm thick, from an outgoing wave in the metal to the silicon. The silicon mass was $0.92\,m_e$, and the electron had the free mass and 7 eV of kinetic energy in the metal.

The transmission is $1.2\times10^{-10}$ with the layer on the channel side, $2.7\times10^{-10}$ halfway, and $6.1\times10^{-10}$ on the gate side. The overall ratio is again 4.9, and each half of the move contributes a factor of about 2.2. The threshold shift is $-0.300$ V in all three cases.

**Q.** Would a dipole that raises the threshold also leak less when it is near the channel?

**A.** No, the order reverses. With $\Delta=+0.300$ V and the same channel charge, the channel-side layer lowers the barrier over the distance moved. The numerical solution then gives $P_c/P_g=6.5$.

This factor exceeds 4.9 because the mean barrier is smaller. Without a dipole, the HfO2 barrier above $E$ averages about 0.84 eV. Averaged over both positions, the negative dipole adds about 0.155 eV and the positive one subtracts as much, leaving 0.69 eV. The estimate becomes $2.112\times0.750/\sqrt{0.69}=1.91$, a factor of about 6.8.

**Q.** Is there a case in which moving the layer hardly affects tunnelling?

**A.** A small $|\Delta|L$ is one. Another occurs at high field, when the electron leaves the forbidden region before it reaches the gate. The integral of $\kappa$ ends at that exit point. If both positions lie beyond it, and the electron stays above the barrier there in both cases, the exponent is unchanged. Reflections from the layer still alter the prefactor, and not by little: for an 8 nm HfO2 film with 9 MV/cm in the SiO2, the transmission varies with position by a factor of about 1.7 for $\Delta=+0.3$ V and about 3 for $\Delta=-0.3$ V. The move loses its exponential effect, but not all of its effect. The case also has a practical limit. For the stack above without a dipole, an electron at $E=0.15$ eV leaves the barrier before the gate only if the SiO2 field exceeds about 9.7 MV/cm, which is around the breakdown field of SiO2. Placing both positions beyond the exit needs a higher field still, or a thicker film.

**Q.** My dipoles are not laterally uniform. Does the threshold argument survive?

**A.** It survives for the lateral average of the channel response, as long as that response is linear. Near threshold the carrier density is exponential in the surface potential, so linearity requires the ripple reaching the channel to be small compared with $k_BT/q$; a larger ripple changes the averaged density by an amount that depends on where the layer sits. The local response does depend on position in any case. Let the sheet charge vary as $\cos ky$ along the film, and first take one uniform permittivity between two grounded planes.

Away from a sheet $s$ at $z$, the potential amplitude obeys $\phi''=k^2\phi$. The solution that vanishes on both planes and is continuous at $z$ is

$$\phi=N\sinh k(t-z)\,\sinh kx\quad(x<z),$$
$$\phi=N\sinh kz\,\sinh k(t-x)\quad(x>z).$$

Gauss's law requires the slope to drop by $s/\varepsilon$ at $z$. By the addition formula for $\sinh$, the drop is $Nk\sinh kt$, so $N=s/(\varepsilon k\sinh kt)$. At the channel,

$$\varepsilon\phi'(0)=s\,\frac{\sinh k(t-z)}{\sinh kt}.$$

Add the sheets $-\sigma$ at $z_1$ and $+\sigma$ at $z_2$, then divide by the uniform limit $-\sigma d/t$:

$$R=\frac{t}{d}\,\frac{\sinh k(t-z_1)-\sinh k(t-z_2)}{\sinh kt}.$$

As $k\to0$, $R\to1$ at every position, which recovers the threshold result. For a 10 nm wavelength, $R$ is 1.33 on the channel side and 0.45 on the gate side. Solving Poisson's equation numerically with the two actual permittivities gives 1.055 and 0.359. The channel-side layer thus suppresses tunnelling when $\Delta<0$, but it passes on about three times as much of this ripple. That factor belongs to the 10 nm wavelength: it is about 16 at 5 nm and 1.4 at 20 nm.

**Q.** How far should I trust the factor of 4.9 for a real device?

**A.** Treat it as an estimate for direct tunnelling. Lanthanum in HfO2 stacks does lower n-channel thresholds, by roughly a few tenths of a volt, and its dipole is usually assigned to the SiO2/HfO2 interface. The gate-side position is thus a hypothetical comparison. A 3 nm HfO2 film is thick for a modern logic device, and a thinner one leaves less room for the move: for $L=1$ nm, with $\bar U$ held fixed, the factor is about 1.9.

The HfO2 mass matters strongly: $0.10\,m_e$ gives 3.5 and $0.25\,m_e$ gives 6.8. The HfO2 band offset matters about as much: 1.2 eV gives 6.5 and 2.0 eV gives 3.7. The parabolic form of $\kappa$ is itself an approximation 1 eV into the gap. A two-band form, $\kappa^2\propto u(1-u/E_g)$ with $E_g=5.7$ eV, gives 3.1 at the same mass, and 3.5 if the mass is adjusted to keep $\kappa$ at $u=1$ eV. Changing $E$ by 0.1 eV either way gives 4.6 to 5.3. Image forces lower the barrier at the middle of the whole stack, of thickness $t=3.8$ nm, by $q^2\ln2/(4\pi\varepsilon_\infty t)=0.058$ eV, for metallic planes and $\varepsilon_\infty=4.5\,\varepsilon_0$. Applying that lowering throughout the stack gives 5.1. The lowering is smallest at the middle; its full profile, cut off 0.1 to 0.3 nm from the planes, gives 5.3.

The field inside the dipole, 6.6 MV/cm, exceeds the rough breakdown field of an HfO2 film, a few MV/cm. The sheets stand for displaced charge on the atomic scale, so that comparison does not predict breakdown.

The assumption most open to failure is direct tunnelling itself. Traps in HfO2 can carry current, and I have not calculated that path. If it dominates, the measured ratio need not be near 4.9. Moving the dipole in practice may also change the band offsets and the defects, which this comparison holds fixed.
